\section*{Why germanium has four conduction valleys and not eight}

\section{Eight directions}

\textbf{Q.} The lowest conduction minima of germanium lie at the L points, along the $\langle111\rangle$ directions. A cube has eight corners, so there are eight such directions and eight valleys. Silicon works the same way: its minima lie along $\langle100\rangle$, a cube has six faces, and silicon has six valleys. What could be wrong with that?

\textbf{A.} You have counted directions. A density of states counts states, so we must ask whether your eight wave vectors label eight different states. Let us write down the lattice. With cubic constant $a$, the translations of an fcc crystal are
\begin{equation}
\mathbf R=\frac a2(n_1,n_2,n_3),\qquad n_1+n_2+n_3\ \text{even}.
\end{equation}
A reciprocal vector $\mathbf G$ must satisfy $e^{i\mathbf G\cdot\mathbf R}=1$ for all of these. Put $\mathbf G=(2\pi/a)(h,k,l)$, so that
\begin{equation}
\mathbf G\cdot\mathbf R=\pi(hn_1+kn_2+ln_3).
\end{equation}
The bracket must be an even integer. The translations $(1,1,0)$ and $(1,-1,0)$ require $h+k$ and $h-k$ to be even. Their sum $2h$ and difference $2k$ are then even too, so $h$ and $k$ are integers, and they have equal parity. The other axes give the same for $l$. Conversely, if $h,k,l$ are all even the bracket is even, and if all are odd it has the parity of $n_1+n_2+n_3$, which is even. So the reciprocal vectors are those with $h,k,l$ all even or all odd.

\textbf{Q.} And the L points?

\textbf{A.} They are $(\pi/a)(\pm1,\pm1,\pm1)$. Subtract two opposite ones:
\begin{equation}
\frac{\pi}{a}(1,1,1)-\frac{\pi}{a}(-1,-1,-1)=\frac{2\pi}{a}(1,1,1).
\end{equation}
All three indices are odd, so the difference is a reciprocal vector.

\textbf{Q.} They differ by a $\mathbf G$, but they are still two points. Why may I not count both?

\textbf{A.} Because they carry the same wave function. A Bloch state is $\psi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$ with $u$ lattice-periodic. Insert $1=e^{i\mathbf G\cdot\mathbf r}e^{-i\mathbf G\cdot\mathbf r}$:
\begin{equation}
\psi_{\mathbf k}=e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}\left[e^{-i\mathbf G\cdot\mathbf r}u(\mathbf r)\right].
\end{equation}
The bracket is again lattice-periodic. The same function can therefore be labelled $\mathbf k$ or $\mathbf k+\mathbf G$. Counting both labels counts one electron state twice.

A chain of atoms with spacing $d$ shows this in one dimension. At $k=\pi/d$ the phase on atom $n$ is $e^{i\pi n}=(-1)^n$, and at $k=-\pi/d$ it is $e^{-i\pi n}=(-1)^n$. There is one alternating pattern, with two names.

\section{Why silicon keeps six}

\textbf{Q.} Then opposite valleys should merge in silicon too, which would leave three.

\textbf{A.} Try the subtraction. Silicon's minima lie inside the zone, at roughly $0.85$ of the way from $\Gamma$ to X:
\begin{equation}
\mathbf k_\Delta=\frac{2\pi}{a}(0.85,0,0),\qquad
2\mathbf k_\Delta=\frac{2\pi}{a}(1.7,0,0).
\end{equation}
The index $1.7$ is not an integer, so $\mathbf k_\Delta$ and $-\mathbf k_\Delta$ are different labels. The lattice phases show it. For $\mathbf R=(a/2)(10,0,0)$ one has $\mathbf k_\Delta\cdot\mathbf R=8.5\pi$. The two phases are $e^{8.5\pi i}=i$ and $e^{-8.5\pi i}=-i$, as far apart as phases can be. At L, in contrast, $\mathbf k_L\cdot\mathbf R=\tfrac{\pi}{2}(n_1+n_2+n_3)$ is a multiple of $\pi$, because the sum is even. Every phase is $\pm1$, and reversing $\mathbf k$ changes nothing.

\textbf{Q.} So opposite L points merge in pairs. Could more of them merge, leaving fewer than four?

\textbf{A.} No. Two L points that are neither equal nor opposite differ in one or two signs. Their difference is $2\pi/a$ times a vector with one or two entries $\pm1$ and the rest zero. The parities are mixed, so it is not a reciprocal vector. Four classes remain.

\textbf{Q.} Is there a rule that covers all these cases?

\textbf{A.} Yes. The distinct wave vectors produced from $\mathbf k$ by the point group form its star. Let the little group contain the operations $S$ for which $S\mathbf k$ equals $\mathbf k$ up to a reciprocal vector. Two operations $S$ and $S'$ give equivalent images when $S'\mathbf k=S\mathbf k+\mathbf G$. Apply $S^{-1}$, which maps reciprocal vectors to reciprocal vectors: $S^{-1}S'\mathbf k=\mathbf k+\mathbf G'$. So $S^{-1}S'$ belongs to the little group, and each arm of the star is reached by as many operations as that group contains:
\begin{equation}
g=\frac{\text{order of the point group}}{\text{order of the little group}}.
\end{equation}
The cubic group has 48 operations: 6 permutations of the axes times 8 choices of sign.

\begin{center}
\begin{tabular}{lccc}
point & images of $\mathbf k$ & little group & arms $g$\\ \hline
L & 8 & 12 & 4\\
$\Delta$ & 6 & 8 & 6\\
X & 6 & 16 & 3\\
$\Gamma$ & 1 & 48 & 1
\end{tabular}
\end{center}

For L, the six permutations leave $(1,1,1)$ alone, and the same six combined with inversion send it to $-(1,1,1)$, which is equivalent. That makes 12. If you forget the words ``up to a reciprocal vector'' you keep six operations and get $48/6=8$, which is your count.

\textbf{Q.} GaAs has no inversion centre. Does the argument survive there?

\textbf{A.} It does, because the merging comes from the translation lattice. Zincblende has 24 point operations. At L the six permutations remain in the little group and inversion is gone, so $g=24/6=4$. Away from L the 24 operations alone can undercount. Time reversal gives $E(\mathbf k)=E(-\mathbf k)$, so valleys must be counted with $\mathbf k\to-\mathbf k$ added, which restores 48 operations. For a point on a $\langle111\rangle$ line inside the zone this gives eight, where the 24 operations alone give four. The minimum of GaAs that matters at low energy is at $\Gamma$, where $g=1$.

\section{Two objections}

\textbf{Q.} Time reversal turns $\mathbf k$ into $-\mathbf k$. Should it not supply a partner valley at $-\mathrm L$?

\textbf{A.} It supplies a partner state, but the label $-\mathrm L$ is the label L. Without spin, time reversal is complex conjugation. I assume one orbital band at the minimum, so the conjugate function has the same energy and the same label and must be the same state up to a phase. With spin, the partner is the other member of the spin pair at the same L. The factor 2 for spin already contains it.

\textbf{Q.} Yet if I draw the first Brillouin zone of germanium and mark the minima, I get eight pockets, one on each hexagonal face.

\textbf{A.} Look at how much of each pocket lies inside. The hexagonal face is the plane $\mathbf k\cdot\mathbf G=G^2/2$ with $\mathbf G=(2\pi/a)(1,1,1)$, and L $=\mathbf G/2$ lies on it. The ellipsoid is centred on the face, so the face cuts it in half. The outer half, shifted by $-\mathbf G$, becomes the inner half on the opposite face. Eight halves make
\begin{equation}
8\times\tfrac12=4
\end{equation}
whole valleys. You may instead choose a primitive cell of reciprocal space that contains four complete ellipsoids. It has the same volume and holds the same states.

\section{Counting without wave vectors}

\textbf{Q.} All of this rests on rules for labels. Can you get four without using $\mathbf k$?

\textbf{A.} Take a model crystal with one orbital per primitive cell. Let the on-site energy be $3A$, the matrix element to each of the 12 nearest lattice sites $B$, and that to each of the 6 second neighbours $A/2$. I first use $\mathbf k$ to give the model germanium's valleys, and then count without it. Write $c_i=\cos(k_ia/2)$. The four neighbours $(a/2)(\pm1,\pm1,0)$ contribute
\begin{equation}
B\left(e^{ik_xa/2}+e^{-ik_xa/2}\right)\left(e^{ik_ya/2}+e^{-ik_ya/2}\right)=4Bc_xc_y,
\end{equation}
and the pair at $\pm a\hat{\mathbf x}$ contributes $A\cos k_xa=A(2c_x^2-1)$. In the sum over axes the three terms $-A$ cancel the on-site energy:
\begin{equation}
E=2A\sum_ic_i^2+4B\sum_{i<j}c_ic_j .
\end{equation}
Split the vector $\mathbf c=(c_x,c_y,c_z)$ into a part $c_\parallel$ along $(1,1,1)/\sqrt3$ and a part $c_\perp$ across it. Then $\sum c_i^2=c_\parallel^2+c_\perp^2$ and $(\sum c_i)^2=3c_\parallel^2$, so
\begin{align}
2\sum_{i<j}c_ic_j&=\Big(\sum_ic_i\Big)^2-\sum_ic_i^2=2c_\parallel^2-c_\perp^2,\\
E&=2(A+2B)c_\parallel^2+2(A-B)c_\perp^2 .
\end{align}
If both coefficients are positive, the minimum is $E=0$, reached only when all $c_i=0$. Each $k_i$ is then an odd multiple of $\pi/a$: these are the L points and their translates.

For the masses put $k_i=\pi/a+q_i$, so that $c_i=-\sin(q_ia/2)\approx-q_ia/2$ and
\begin{equation}
E\approx\frac{a^2}{2}\left[(A+2B)q_\parallel^2+(A-B)q_\perp^2\right].
\end{equation}
Comparison with $\hbar^2q_\parallel^2/2m_l+\hbar^2q_\perp^2/2m_t$ gives
\begin{equation}
A+2B=\frac{\hbar^2}{m_la^2},\qquad A-B=\frac{\hbar^2}{m_ta^2}.
\end{equation}
Both are positive, as required. I set the model's parameters to $a=0.566$ nm, $m_l=1.60\,m_e$ and $m_t=0.08\,m_e$, which are close to germanium's.

Now forget $\mathbf k$. Build a periodic block of $6\times6\times6$ primitive cells. Its Hamiltonian is a $216\times216$ matrix of on-site energies and neighbour elements. Numerical diagonalization gives a lowest level of multiplicity 4, without spin. Eight separate states at the L points would have made it 8. The side of the block must be even, so that the alternating L pattern fits into it, and to that extent $\mathbf k$ still guides the choice. Sides 4, 6 and 8 all give 4 at $E=0$. An odd side misses L. For side 5 the lowest level lies at 85 meV and is eightfold, because it consists of the states at $0.8\,\mathbf k_L$ and its images, one on each side of each of the four L points.

\textbf{Q.} That is the bottom of the band. Do the pockets also hold four valleys' worth of states?

\textbf{A.} Put a uniform mesh of $960^3$ points in one primitive reciprocal cell, and find the $\mathbf k$-volume where the model has $E<10$ meV. Divided by the volume of one parabolic ellipsoid it gives $4.014$. The excess of $0.4\,\%$ over four is the band's departure from a parabola: integrating the pocket volume over angles, without a mesh, gives $4.015$ at 10 meV and $4.0015$ at 1 meV. Folded into the first zone, the same points form eight pieces of $0.502$ valley each.

\section{What the count does to the mass}

\textbf{Q.} Where does the number enter a calculation?

\textbf{A.} In the density-of-states mass. One valley below energy $E$ is an ellipsoid with semi-axes $\sqrt{2m_lE}/\hbar$, $\sqrt{2m_tE}/\hbar$ and $\sqrt{2m_tE}/\hbar$. Its volume is $4\pi/3$ times their product. Each state of given spin occupies $(2\pi)^3$ per unit crystal volume, so $g$ valleys with two spins hold
\begin{equation}
N(E)=\frac{2g}{(2\pi)^3}\,\frac{4\pi}{3}\left(\frac{2E}{\hbar^2}\right)^{3/2}\sqrt{m_lm_t^2}.
\end{equation}
A single isotropic valley of mass $m_d$ would have $m_d^{3/2}$ in place of $g\sqrt{m_lm_t^2}$. Equate the two and take the power $2/3$:
\begin{equation}
m_d=g^{2/3}(m_lm_t^2)^{1/3}.
\end{equation}
With rough masses, in units of $m_e$:
\begin{align}
\text{Si: }&6^{2/3}(0.92\times0.19^2)^{1/3}=3.302\times0.321=1.06,\\
\text{Ge: }&4^{2/3}(1.60\times0.08^2)^{1/3}=2.520\times0.217=0.547,\\
\text{GaAs: }&1^{2/3}\times0.067=0.067.
\end{align}
With eight valleys you would get $0.869$ for germanium, too large by the factor $2^{2/3}=1.59$.

\textbf{Q.} And the carrier density?

\textbf{A.} Measure energy from the band edge and let the Fermi level $\mu$ lie several $k_BT$ below it, so that Boltzmann statistics hold. Integrating by parts,
\begin{equation}
n=e^{\mu/k_BT}\int_0^\infty\frac{dN}{dE}e^{-E/k_BT}dE
=e^{\mu/k_BT}\int_0^\infty N(E)\,e^{-E/k_BT}\frac{dE}{k_BT}.
\end{equation}
The boundary term vanishes at both ends. In terms of $m_d$, $N(E)=(2m_dE/\hbar^2)^{3/2}/3\pi^2$. With $x=E/k_BT$ and $\int_0^\infty x^{3/2}e^{-x}dx=3\sqrt\pi/4$, this becomes $n=N_ce^{\mu/k_BT}$, where
\begin{equation}
N_c=\frac{1}{4\pi^{3/2}}\left(\frac{2m_dk_BT}{\hbar^2}\right)^{3/2}
=2\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
At 300 K this gives $2.7\times10^{19}$ cm$^{-3}$ for Si, $1.0\times10^{19}$ for Ge and $4.4\times10^{17}$ for GaAs. Since $m_d^{3/2}$ is proportional to $g$, eight valleys would double the germanium value to $2.0\times10^{19}$ cm$^{-3}$.

At fixed $n$ and $T$, $\mu=k_BT\ln(n/N_c)$. Doubling $N_c$ lowers $\mu$ by $k_BT\ln2=25.85\times0.693=17.9$ meV. The intrinsic density is proportional to $\sqrt{N_cN_v}$, with $N_v$ the valence-band counterpart of $N_c$. With $N_v$, gap and temperature held fixed, it would come out too large by $\sqrt2$.

\section{Real material, and a case with eight}

\textbf{Q.} Are these numbers good enough for the factor of two to matter?

\textbf{A.} The masses are rough typical values, and the lattice band above only imitates germanium near its minima. The neglected effects can be sized with equally rough inputs. Let the valleys be nonparabolic, with $E(1+\alpha E)$ replacing $E$ in $N(E)$. To first order $N$ gains the factor $1+\tfrac32\alpha E$. The thermal integral then gains $\tfrac32\alpha k_BT$ times the ratio $\tfrac52$ of the integrals of $x^{5/2}e^{-x}$ and $x^{3/2}e^{-x}$, so $N_c$ grows by $\tfrac{15}{4}\alpha k_BT$. For germanium with $\alpha=0.3$ eV$^{-1}$ that is $2.9\,\%$ at 300 K; the full integral gives $3.9\,\%$ at 400 K. Six silicon-like valleys $0.18$ eV higher would hold $0.3\,\%$ as many electrons as the L valleys at 300 K and $1.5\,\%$ at 400 K. Suppose $m_t$ is proportional to the direct gap at L, and this gap falls from $2.2$ to $2.1$ eV on warming. Since $N_c\propto m_d^{3/2}\propto m_t$ at fixed $m_l$, the change of mass alone lowers $N_c$ by $4.5\,\%$, apart from its explicit factor $T^{3/2}$. Donor doping moves the Fermi level towards the band and makes the Boltzmann assumption less accurate: at $10^{17}$ cm$^{-3}$ and 300 K, inverting the Fermi integral numerically raises $\mu$ by $0.09$ meV in Ge and $2.1$ meV in GaAs. For germanium under these conditions the corrections are a few per cent of $N_c$; the wrong valley count is an error of $100\,\%$.

\textbf{Q.} Is there any crystal of this type for which eight would be right?

\textbf{A.} Yes, if the minima lay on the $\langle111\rangle$ lines but short of the zone face, at $(1-\delta)\mathbf k_L$ with $0<\delta<1$. Twice that vector is $(2\pi/a)(1-\delta)(1,1,1)$, which is not a reciprocal vector, so opposite minima are distinct and $g=48/6=8$. They would sit in pairs, one on each side of every L point, because
\begin{equation}
E(\mathbf k_L+\mathbf q)=E(-\mathbf k_L-\mathbf q)=E(\mathbf k_L-\mathbf q).
\end{equation}
The first step uses $E(\mathbf k)=E(-\mathbf k)$ and the second adds $\mathbf G=2\mathbf k_L$. As $\delta\to0$ the two members of each pair meet at L, and eight valleys become four. For $m_d$ and $N_c$ the value $g=8$ applies only while the barrier at L between the two members is large compared with $k_BT$. With a lower barrier the pair is not two parabolic valleys, and its density of states must be integrated directly.

\textbf{Q.} What if I strain germanium?

\textbf{A.} A uniform strain deforms $\mathbf R$ and $\mathbf G$ together, and each L point remains half a reciprocal vector. There are still four of them. But stretching along $[111]$ singles out one, and symmetry then relates only the other three. The energies may split into one and three, and $g=4$ with a single band edge holds only while the splitting $\Delta E$ is much smaller than $k_BT$. If the single valley lies lowest, Boltzmann weights measured from its edge give an effective count $1+3e^{-\Delta E/k_BT}$, which is already $3.7$ at $\Delta E=0.1\,k_BT$ and $2.1$ at $\Delta E=k_BT$.

\textbf{Q.} So my mistake was to treat the cube's corners as the things to be counted.

\textbf{A.} Yes. Before counting a wave vector and its opposite as two, ask whether twice that vector is a reciprocal vector. At L it is; at silicon's minima it is not. This test covers opposite pairs only. Elsewhere on the zone boundary other images merge too: the 24 images of W, $(2\pi/a)(1,\tfrac12,0)$, form 6 arms although $2\mathbf k_W$ is not a reciprocal vector. The general count of distinct wave vectors is the star. It equals the number of valleys only where the band is orbitally nondegenerate, as at L and on $\Delta$. In the diamond structure of Si and Ge the lowest two conduction bands are degenerate at X and at W, so each arm there carries two orbital states.
